# Blackbody Shifts at 300 K: Stark and Free-Electron Limits: verification in Python

```python
"""Blackbody shifts of atomic levels: T^4 Stark law and T^2 free-electron law.

Result under test, for an atom with a fixed nucleus in the dipole approximation:
    shift = free_shift * sum_k f_k g(w_k / kT)
    free_shift = pi * alpha * (kT)^2 / (3 m c^2)
    g(y) = (6/pi^2) PV int_0^inf x^3 / ((e^x - 1)(x^2 - y^2)) dx
f_k: signed oscillator strengths; w_k: signed transition energies;
alpha: fine-structure constant; PV: principal value.
Large |y| gives -(1/2) * polarizability * <E^2>; small |y| gives free_shift.
Hydrogen ns states are treated in atomic units (hartree, bohr).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import digamma

HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
POL_UNIT = const.physical_constants["atomic unit of electric polarizability"][0]
ALPHA = const.fine_structure
TO_HZ = HARTREE / const.h
T_ROOM = 300.0


def kt_hartree(temperature):
    return const.k * temperature / HARTREE


def thermal_factor(y):
    """g(y) from the digamma function, with its large-|y| series."""
    eta = np.maximum(np.abs(np.atleast_1d(y)) / (2 * np.pi), 1e-12)
    result = np.empty_like(eta)
    large = eta > 10
    e = eta[large]
    result[large] = -(1 / (10 * e**2) + 1 / (21 * e**4)
                      + 1 / (20 * e**6) + 1 / (11 * e**8))
    e = eta[~large]
    result[~large] = 1 + 12 * e**2 * (np.log(e) - digamma(1j * e).real)
    return result


def hydrogen_ns_to_p(n, size=400):
    """Transition energies and squared radial dipoles from ns to p states.

    Sturmian p functions with exponent 1/n are used. They are orthonormal
    with weight 1/r, and r times the ns function lies exactly in their span.
    """
    k = np.arange(size)
    off = -0.5 * n * np.sqrt((k[:-1] + 1.0) * (k[:-1] + 4.0))
    overlap = np.diag(n * (k + 2.0)) + np.diag(off, 1) + np.diag(off, -1)
    hamiltonian = -overlap / (2 * n**2) + np.diag((k + 2.0) / n - 1.0)
    r_psi = np.zeros(size)
    for back, coefficient in ((1, 1.0), (2, -2.0), (3, 1.0)):
        j = n - back
        if j >= 0:
            norm = np.sqrt((j + 1.0) * (j + 2.0) * (j + 3.0))
            r_psi[j] = coefficient * norm / (2 * np.sqrt(n))
    energies, vectors = eigh(hamiltonian, overlap)
    radial = vectors.T @ (overlap @ r_psi)
    return energies + 1 / (2 * n**2), radial**2


def free_shift_hartree(temperature):
    return np.pi / 3 * ALPHA**3 * kt_hartree(temperature)**2


def full_shift_hartree(spectrum, temperature):
    energy, radial_squared = spectrum
    strength = 2 / 3 * energy * radial_squared
    factor = thermal_factor(energy / kt_hartree(temperature))
    return free_shift_hartree(temperature) * np.sum(strength * factor)


# --- Mean-square field: closed form against a sum over modes of a box
kT = const.k * T_ROOM
field_squared = np.pi**2 * kT**4 / (15 * const.epsilon_0 * const.hbar**3 * const.c**3)
step = 0.4                       # mode spacing in units of kT
box = 2 * np.pi * const.hbar * const.c / (step * kT)
index = np.arange(-75, 76, dtype=float)
radius = np.sqrt(index[:, None, None]**2 + index[None, :, None]**2
                 + index[None, None, :]**2).ravel()
photon = step * radius[radius > 0]
mode_sum = np.sum(2 * kT * photon / np.expm1(photon)) / (const.epsilon_0 * box**3)
# the finite box and its missing zero mode cost about one part in a thousand
assert abs(mode_sum / field_squared - 1) < 2e-3


# --- Light shift: two-level atom and one quantized mode, diagonalized
def dressed_energy(gap, frequency, coupling, photons, size=30):
    lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    h = (np.kron(np.diag([0.0, gap]), np.eye(size))
         + np.kron(np.eye(2), frequency * np.diag(np.arange(size)))
         + coupling * np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), lower + lower.T))
    values, vectors = np.linalg.eigh(h)
    return values[np.argmax(np.abs(vectors[photons]))] - photons * frequency


for mode_frequency in (0.3, 3.0):
    g_c, n_ph = 1e-3, 5
    exact = (dressed_energy(1.0, mode_frequency, g_c, n_ph)
             - dressed_energy(1.0, mode_frequency, g_c, 0))
    polarizability = 2 / (1 - mode_frequency**2)      # unit dipole and gap
    mean_square_field = 2 * g_c**2 * n_ph             # vacuum part removed
    assert abs(exact / (-0.5 * polarizability * mean_square_field) - 1) < 1e-3

# --- Thermal function: digamma form against principal-value quadrature
for y in (0.3, 2.5, 12.0):
    near = quad(lambda x: x**3 / np.expm1(x) / (x + y), 1e-9, 2 * y,
                weight="cauchy", wvar=y, limit=200)[0]
    far = quad(lambda x: x**3 / np.expm1(x) / (x**2 - y**2),
               2 * y, 2 * y + 80, limit=200)[0]
    assert abs(6 / np.pi**2 * (near + far) - thermal_factor(y)[0]) < 1e-6
# the series and the closed form must join smoothly where they meet
join = 2 * np.pi * 10
pair = thermal_factor(np.array([join * (1 - 1e-9), join * (1 + 1e-9)]))
assert abs(pair[0] / pair[1] - 1) < 1e-6

# --- Free-electron shift: quiver energy integrated over the Planck spectrum
free_hz = free_shift_hartree(T_ROOM) * TO_HZ


def quiver_density(x):
    w = x * kT / const.hbar
    spectral = const.hbar * w**3 / (np.pi**2 * const.epsilon_0 * const.c**3 * np.expm1(x))
    return const.e**2 * spectral / (2 * const.m_e * w**2) * kT / const.hbar / const.h


quiver_hz = quad(quiver_density, 1e-9, 60, limit=200)[0]
assert abs(quiver_hz / free_hz - 1) < 1e-6

# --- Hydrogen spectra: sum rule and exact static polarizabilities
levels = (1, 2, 5, 10, 15, 20, 30, 40)
spectra = {n: hydrogen_ns_to_p(n) for n in levels}
for n in levels:
    w, r2 = spectra[n]
    assert abs(np.sum(2 / 3 * w * r2) - 1) < 1e-6
static_pol = {}
for n, known in ((1, 4.5), (2, 120.0)):
    w, r2 = spectra[n]
    keep = np.abs(w) > 1e-8      # leaves out the degenerate 2p level
    static_pol[n] = np.sum(2 / 3 * r2[keep] / w[keep])
    assert abs(static_pol[n] / known - 1) < 1e-6

# --- Full shifts and the two limiting laws
shift_hz = {n: full_shift_hartree(spectra[n], T_ROOM) * TO_HZ for n in levels}
per_unit_hz = -0.5 * POL_UNIT * field_squared / const.h
static_hz = {n: per_unit_hz * static_pol[n] for n in (1, 2)}
assert abs(shift_hz[1] / static_hz[1] - 1) < 1e-3
assert abs(shift_hz[2] / static_hz[2] - 1) < 2e-2
assert abs(shift_hz[40] / free_hz - 1) < 0.03

# 1s again, by integrating the dynamic polarizability over the spectrum
t_au = kt_hartree(T_ROOM)
w1, r1 = spectra[1]
f1 = 2 / 3 * w1 * r1


def stark_density(x):
    dynamic = np.sum(f1 / (w1**2 - (x * t_au)**2))
    return -0.5 * dynamic * 4 / np.pi * ALPHA**3 * t_au**4 * x**3 / np.expm1(x)


direct_1s = quad(stark_density, 1e-9, 60, epsabs=0, epsrel=1e-10, limit=200)[0] * TO_HZ
assert abs(direct_1s / shift_hz[1] - 1) < 1e-7
dynamic_excess = direct_1s / static_hz[1] - 1
predicted_excess = (40 * np.pi**2 / 21 * t_au**2
                    * np.sum(f1 / w1**4) / np.sum(f1 / w1**2))
assert abs(dynamic_excess / predicted_excess - 1) < 1e-2

# temperature exponents between 300 K and 600 K
exponent = {}
for n, law in ((1, 4), (40, 2)):
    ratio = full_shift_hartree(spectra[n], 600.0) / full_shift_hartree(spectra[n], 300.0)
    exponent[n] = np.log2(ratio)
    assert abs(exponent[n] - law) < 0.05

# the Rydberg result must not depend on the basis size
smaller = full_shift_hartree(hydrogen_ns_to_p(40, 260), T_ROOM) * TO_HZ
assert abs(smaller - shift_hz[40]) < 1e-3 * free_hz

# --- Blackbody-induced transitions out of 40s
w40, r40 = spectra[40]
assert abs(np.sum(w40**2 * r40) * 40**2 - 1) < 1e-2
size_w = np.maximum(np.abs(w40), 1e-14)
occupation = 1 / np.expm1(np.minimum(size_w / t_au, 600.0))
rate = 4 / 3 * ALPHA**3 * np.sum(size_w**3 * r40 * occupation) * HARTREE / const.hbar
rate_bound = 4 / 3 * ALPHA**3 * t_au / 40**2 * HARTREE / const.hbar
assert 0 < rate < rate_bound

# --- Size of the orbit against the reduced thermal wavelength
orbit_nm = 1.5 * 40**2 * BOHR * 1e9
wavelength_nm = const.hbar * const.c / kT * 1e9
assert orbit_nm < 0.1 * wavelength_nm

print(f"temperature: {T_ROOM:.0f} K")
print(f"kT: {t_au:.4e} hartree")
print(f"kT/h: {kT / const.h / 1e12:.3f} THz")
print(f"energy density: {const.epsilon_0 * field_squared:.4e} J/m^3")
print(f"mean-square field: {field_squared:.4e} V^2/m^2")
print(f"rms field, full vector: {np.sqrt(field_squared):.1f} V/m")
print(f"rms field, one component: {np.sqrt(field_squared / 3):.1f} V/m")
print(f"box mode sum / closed form: {mode_sum / field_squared:.5f}")
print(f"static shift per a.u. of polarizability: {per_unit_hz:.4e} Hz")
for n in (1, 2):
    print(f"{n}s polarizability: {static_pol[n]:.4f} a.u.")
    print(f"{n}s static estimate: {static_hz[n]:.5f} Hz")
    print(f"{n}s full shift: {shift_hz[n]:.5f} Hz")
print(f"1s relative dynamic correction: {dynamic_excess:.3e}")
print(f"1s predicted correction: {predicted_excess:.3e}")
print(f"free-electron shift: {free_hz:.1f} Hz")
print(f"free-electron shift by quadrature: {quiver_hz:.1f} Hz")
print(f"n at which 1/n^3 hartree equals kT: {t_au**(-1 / 3):.1f}")
for n in levels[2:]:
    print(f"{n}s full shift: {shift_hz[n]:.2f} Hz, "
          f"ratio to free: {shift_hz[n] / free_hz:.4f}")
print(f"1s temperature exponent, 300 to 600 K: {exponent[1]:.4f}")
print(f"40s temperature exponent, 300 to 600 K: {exponent[40]:.4f}")
print(f"40s blackbody transition rate: {rate:.4e} 1/s")
print(f"40s upper bound on that rate: {rate_bound:.4e} 1/s")
print(f"40s blackbody width, rate/(2 pi): {rate / (2 * np.pi):.1f} Hz")
print(f"40s mean orbit radius: {orbit_nm:.1f} nm")
print(f"reduced thermal wavelength: {wavelength_nm:.0f} nm")
print("no test failed")
```

It prints:

```
temperature: 300 K
kT: 9.5004e-04 hartree
kT/h: 6.251 THz
energy density: 6.1282e-06 J/m^3
mean-square field: 6.9213e+05 V^2/m^2
rms field, full vector: 831.9 V/m
rms field, one component: 480.3 V/m
box mode sum / closed form: 0.99926
static shift per a.u. of polarizability: -8.6112e-03 Hz
1s polarizability: 4.5000 a.u.
1s static estimate: -0.03875 Hz
1s full shift: -0.03875 Hz
2s polarizability: 120.0000 a.u.
2s static estimate: -1.03334 Hz
2s full shift: -1.03645 Hz
1s relative dynamic correction: 1.003e-04
1s predicted correction: 1.002e-04
free-electron shift: 2416.7 Hz
free-electron shift by quadrature: 2416.7 Hz
n at which 1/n^3 hartree equals kT: 10.2
5s full shift: -208.64 Hz, ratio to free: -0.0863
10s full shift: 1074.70 Hz, ratio to free: 0.4447
15s full shift: 1898.74 Hz, ratio to free: 0.7857
20s full shift: 2175.93 Hz, ratio to free: 0.9004
30s full shift: 2339.96 Hz, ratio to free: 0.9683
40s full shift: 2383.43 Hz, ratio to free: 0.9862
1s temperature exponent, 300 to 600 K: 4.0004
40s temperature exponent, 300 to 600 K: 2.0100
40s blackbody transition rate: 9.2760e+03 1/s
40s upper bound on that rate: 1.2719e+04 1/s
40s blackbody width, rate/(2 pi): 1476.3 Hz
40s mean orbit radius: 127.0 nm
reduced thermal wavelength: 7633 nm
no test failed
```
